# Why a sum over all LAPW eigenstates is not complete: a program that tests the result

```python
# Result under test (atomic units; 1D crystal, period a, sphere |x|<R, V=0 outside):
# all LAPW eigenstates |n> sum to the projector P on the basis span, not to 1.
# psi: exact lowest state at k=0, energy E0=-kap^2/2; g=-psi'; (H-E0)chi=g, chi periodic.
# Q(f,h)=int[f'h'/2+(V-E0)fh]. Exact f-sum S_ex=2<g|chi>=1-eps''(0).
# Basis sum S_v=sum 2<n|g>^2/(e_n-E0); deficit S_ex-S_v=2 min Q(chi-phi)>=floor>0 unless
# V'=0 in the sphere. u,w: even/odd sphere solutions at E0, ud,wd: energy derivatives.
# eta=x psi-alpha w-beta wd (zero value, slope at R) is the basis response that cures it.
# M: number of odd LAPWs, Gmax=2 pi M/a.
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.linalg import eigh
from numpy.polynomial import chebyshev as ch, legendre as lg

Ha = pc['Hartree energy in eV'][0]; bohr = pc['Bohr radius'][0]*1e10
a, R = 3.0/bohr, 1.0/bohr; L = a/2-R
def gl(n, lo, hi):
    t, w = lg.leggauss(n); return lo+(t+1)*(hi-lo)/2, w*(hi-lo)/2
xi, wi = gl(60, 0, R); xo, wo = gl(300, R, a/2)
x = np.r_[xi, xo]; wt = 2*np.r_[wi, wo]; ni = len(xi); zo = np.zeros(len(xo))

def radial(E, V, odd, grid=True):  # rows: f, f', df/dE, df'/dE; last column is x=R
    rhs = lambda t, y: [y[1], 2*(V(t)-E)*y[0], y[3], 2*(V(t)-E)*y[2]-2*y[0]]
    kw = dict(t_eval=np.r_[xi, R], max_step=R/30) if grid else {}
    return solve_ivp(rhs, (0, R), [0., 1., 0., 0.] if odd else [1., 0., 0., 0.],
                     method='DOP853', rtol=1e-12, atol=1e-14, **kw).y
def outside(y, E, s):
    k = np.sqrt(-2*E); f, d = y[0, -1], y[1, -1]
    return f*np.cosh(k*s)+d/k*np.sinh(k*s), f*k*np.sinh(k*s)+d*np.cosh(k*s)
def augment(y, fo, dfo, fR, dR):
    al, be = np.linalg.solve([[y[0, -1], y[2, -1]], [y[1, -1], y[3, -1]]], np.array([fR, dR]))
    return (np.vstack([np.outer(y[0, :-1], al)+np.outer(y[2, :-1], be), fo]),
            np.vstack([np.outer(y[1, :-1], al)+np.outer(y[3, :-1], be), dfo]))
def ip(f, h): return (f.T*wt) @ h

class Model:
    def __init__(s, V0, flat=False):
        s.V = V = (lambda t: -V0+0*t) if flat else (lambda t: -V0*np.cos(np.pi*t/(2*R))**2)
        slope = lambda E: outside(radial(E, V, 0, False), E, L)[1]
        Es = np.linspace(-0.999*V0, -1e-3, 25)
        j = next(i for i in range(1, 25) if slope(Es[i]) < 0)
        s.E0 = E0 = brentq(slope, Es[j-1], Es[j], xtol=1e-14, rtol=1e-14)
        s.u, s.w = radial(E0, V, 0), radial(E0, V, 1)
        s.W = np.r_[V(xi), zo]-E0
        (uo, duo), (oo, doo) = outside(s.u, E0, xo-R), outside(s.w, E0, xo-R)
        p, dp = np.r_[s.u[0, :-1], uo], np.r_[s.u[1, :-1], duo]
        N = 1/np.sqrt(ip(p, p)); s.psi, s.g = N*p, -N*dp
        s.c = -(a/2)*N*outside(s.u, E0, L)[0]/outside(s.w, E0, L)[0]
        s.chi = x*s.psi+s.c*np.r_[s.w[0, :-1], oo]
        s.dchi = s.psi-x*s.g+s.c*np.r_[s.w[1, :-1], doo]
        s.Sex = 2*ip(s.g, s.chi)
        xr = np.r_[xi, R]; xu, dxu = N*xr*s.u[0], N*(s.u[0]+xr*s.u[1])
        s.eta = s.lo(xu, dxu)
        F, dF = np.array([xu, s.w[0], s.w[2]]), np.array([dxu, s.w[1], s.w[3]])
        kap = np.sqrt(-2*E0)
        q = ((dF[:, :-1]*wi) @ dF[:, :-1].T+2*(F[:, :-1]*wi*s.W[:ni]) @ F[:, :-1].T
             + kap/np.tanh(kap*L)*np.outer(F[:, -1], F[:, -1]))
        s.floor = 2*(q[0, 0]-q[0, 1:] @ np.linalg.solve(q[1:, 1:], q[0, 1:]))
        A = (F[1:, :-1]*np.sqrt(wt[:ni])).T; b = s.g[:ni]*np.sqrt(wt[:ni])
        s.l2floor = np.sum((b-A @ np.linalg.lstsq(A, b, rcond=None)[0])**2)
    def lo(s, f, df):
        A, dA = augment(s.w, zo[:, None], zo[:, None], f[-1:], df[-1:])
        return np.r_[f[:-1], zo]-A[:, 0], np.r_[df[:-1], zo]-dA[:, 0]
    def Q(s, f, df, h, dh): return 0.5*ip(df, dh)+(f.T*(wt*s.W)) @ h
    def trig(s, K, odd):
        t = np.outer(np.r_[xo, R], K)
        f, d = (np.sin(t), K*np.cos(t)) if odd else (np.cos(t), -K*np.sin(t))
        return augment(s.w if odd else s.u, f[:-1], d[:-1], f[-1], d[-1])
    def basis(s, M, los=()):  # same span as augmented sin(2 pi m x/a), m=1..M
        th = 2*np.pi*np.r_[xo, R]/a; tR = np.cos(th[-1]); half = (tR+1)/2
        z = (np.cos(th)-(tR-1)/2)/half
        T = ch.chebvander(z, M-1); dT = ch.chebvander(z, M-2) @ ch.chebder(np.eye(M))
        sn, cs = np.sin(th)[:, None], np.cos(th)[:, None]
        f, d = sn*T, 2*np.pi/a*(cs*T-sn**2*dT/half)
        B, dB = augment(s.w, f[:-1], d[:-1], f[-1], d[-1])
        for o in los: B, dB = np.c_[B, o[0]], np.c_[dB, o[1]]
        return B, dB
    def states(s, M, los=()):
        B, dB = s.basis(M, los)
        Ri = np.linalg.inv(np.linalg.qr(np.sqrt(wt)[:, None]*B)[1]); B, dB = B @ Ri, dB @ Ri
        de, U = eigh(s.Q(B, dB, B, dB)); return de, B @ U, dB @ U
    def Sv(s, M, los=()):
        de, n, _ = s.states(M, los); return np.sum(2*ip(n, s.g)**2/de)
    def SL(s, M, los=()):
        de, n, _ = s.states(M, los); return np.sum(2*ip(n, s.chi)**2*de)
    def bloch(s, k, M):  # lowest LAPW level minus E0, and its coefficients
        K = k+2*np.pi*np.arange(-M, M+1)/a
        (C, dC), (S, dS) = s.trig(K, 0), s.trig(K, 1); r = np.sqrt(wt)[:, None]
        Ri = np.linalg.inv(np.linalg.qr(np.vstack([r*C, r*S]))[1])
        e, U = eigh(s.Q(C @ Ri, dC @ Ri, C @ Ri, dC @ Ri)+s.Q(S @ Ri, dS @ Ri, S @ Ri, dS @ Ri))
        return e[0], Ri @ U[:, 0]
def pw(V0, k, M):
    G = 2*np.pi*np.arange(-M, M+1)/a; y = (G[:, None]-G[None, :])*R/np.pi
    H = np.diag((k+G)**2/2)-V0*R/(2*a)*(2*np.sinc(y)+np.sinc(y-1)+np.sinc(y+1))
    e, U = eigh(H); return e, 2*(U[:, 1:].T @ ((k+G)*U[:, 0]))**2/(e[1:]-e[0])
def curvature(e, h=0.02):
    c = lambda t: 2*(e(t)-e(0.0))/t**2
    return (4*c(h)-c(2*h))/3

# symbolic: f=A u+B u' with u''=2Wu, W=V-E0
X = sp.symbols('x'); Wf = sp.Function('W')(X)
dd = lambda p: (sp.diff(p[0], X)+2*Wf*p[1], p[0]+sp.diff(p[1], X))
op = lambda p: tuple(sp.simplify(-s2/2+Wf*s0) for s2, s0 in zip(dd(dd(p)), p))
one = op((X, sp.Integer(0))); two = op(one)
assert one == (0, -1) and sp.simplify(two[0]-sp.diff(Wf, X)) == 0 and two[1] == 0

V0 = 50/Ha; m = Model(V0); M0 = 4
print(f"a = {a*bohr:.3f} A, R = {R*bohr:.3f} A, V0 = {V0*Ha:.1f} eV")
print(f"M = {M0}: Gmax = {2*np.pi*M0/a/bohr:.4f} 1/A, R*Gmax = {2*np.pi*M0*R/a:.3f}")
epw, fpw = pw(V0, 0.0, 100); assert abs(epw[0]-m.E0) < 1e-8
print(f"E0 = {m.E0*Ha:.5f} eV = {m.E0:.6f} Ha; kappa = {np.sqrt(-2*m.E0)/bohr:.5f} 1/A")
fd = (radial(m.E0+1e-4, m.V, 1)[0]-radial(m.E0-1e-4, m.V, 1)[0])/2e-4
assert np.max(abs(fd-m.w[2])) < 1e-6
def disc(E):
    p, q = outside(radial(E, m.V, 0, False), E, L), outside(radial(E, m.V, 1, False), E, L)
    return p[0]*q[1]+p[1]*q[0]
Dp = (disc(m.E0+1e-4)-disc(m.E0-1e-4))/2e-4; curv = -a*a/Dp
assert abs(m.Sex-(1-curv)) < 1e-6 and abs(m.Sex-fpw.sum()) < 1e-7
assert abs(m.Sex-2*m.Q(m.chi, m.dchi, m.chi, m.dchi)) < 1e-8
print(f"dD/dE = {Dp/Ha:.5f} 1/eV; m/m* = eps'' = {curv:.6f}")
print(f"S_ex: 2<g|chi> = {m.Sex:.6f}, 1-eps'' = {1-curv:.6f}, 201 PW = {fpw.sum():.6f}")
print(f"exact first odd state: gap = {(epw[1]-epw[0])*Ha:.4f} eV, f = {fpw[0]:.6f}")

B, dB = m.trig(2*np.pi*np.arange(1, M0+1)/a, 1); S = ip(B, B); A = m.Q(B, dB, B, dB)
de, C = eigh(A, S); assert np.max(abs(C @ C.T @ S-np.eye(M0))) < 1e-6
print(f"condition number of odd-channel S at M = {M0}: {np.linalg.cond(S):.3e}")
fn = 2*ip(B @ C, m.g)**2/de; Sv = fn.sum()
assert abs(Sv-m.Sv(M0)) < 1e-7 and de[0] > epw[1]-epw[0]-1e-9
for j in range(M0): print(f"LAPW odd state {j+1}: gap = {de[j]*Ha:.4f} eV, f = {fn[j]:.6f}")
cf = np.linalg.solve(A, ip(B, m.g)); e, dE = m.chi-B @ cf, m.dchi-dB @ cf
assert abs(m.Sex-Sv-2*m.Q(e, dE, e, dE)) < 1e-7
print(f"S_v = {Sv:.6f}; deficit = {m.Sex-Sv:.6f}; 2Q(chi-phi) = {2*m.Q(e, dE, e, dE):.6f}")
r = np.sqrt(wt); res = r*m.g-(r[:, None]*B) @ np.linalg.lstsq(r[:, None]*B, r*m.g, rcond=None)[0]
g2 = ip(m.g, m.g); lost = g2-np.sum(ip(B @ C, m.g)**2); assert abs(lost-res @ res) < 1e-7
print(f"<p^2>/2 = {g2/2*Ha:.4f} eV; lost by closure at M = {M0}: {lost/2*Ha:.4f} eV")
lost80 = g2-np.sum(ip(m.states(80)[1], m.g)**2)
assert lost > lost80 > m.l2floor and lost80 < 1.05*m.l2floor
print(f"closure loss at M = 80: {lost80/2*Ha:.4f} eV; floor: {m.l2floor/2*Ha:.4f} eV")

Ms = [2, 3, 4, 6, 10, 20, 40, 80]; D = [m.Sex-m.Sv(M) for M in Ms]
for M, d in zip(Ms, D): print(f"M = {M:2d}, R*Gmax = {2*np.pi*M*R/a:6.1f}: deficit = {d:.6f}")
assert m.floor > 1e-3 and all(np.diff(D) < 1e-10) and m.floor < D[-1] < 1.05*m.floor
ratio = (D[-2]-m.floor)/(D[-1]-m.floor); assert 3.5 < ratio < 4.5
print(f"floor = {m.floor:.6f} ({100*m.floor/m.Sex:.2f} % of S_ex); excess ratio 40/80 = {ratio:.3f}")
for M in (4, 6, 10): print(f"length form at M = {M}: S_L = {m.SL(M):.6f}")

fl = Model(V0, flat=True); dfl = fl.Sex-fl.Sv(6)
assert abs(fl.floor) < 1e-9 and abs(dfl) < 1e-7
print(f"flat well 50 eV: S_ex = {fl.Sex:.6f}, floor = {fl.floor:.1e}, deficit M=6 = {dfl:.1e}")
for v in (20, 100):
    mm = Model(v/Ha); assert mm.floor < mm.Sex-mm.Sv(40) < 1.1*mm.floor
    print(f"V0 = {v} eV: E0 = {mm.E0*Ha:.4f} eV, S_ex = {mm.Sex:.6f}, floor = {mm.floor:.6f}")

e0, c0 = m.bloch(0.0, M0); K0 = 2*np.pi*np.arange(-M0, M0+1)/a
Ce, dCe = m.trig(K0, 0); c0 = c0*np.sign(ip(Ce @ c0, m.psi)); assert abs(e0) < 1e-7
Sown = np.sum(2*ip(B @ C, dCe @ c0)**2/(de-e0)); assert abs(Sown-Sv) < 1e-4
print(f"LAPW level minus E0 = {e0*Ha:.1e} eV; S_v with LAPW psi = {Sown:.6f}")
cl = curvature(lambda k: m.bloch(k, M0)[0]); assert abs(cl-curv) < 2e-5
assert abs(cl-(1-Sown)) > m.floor/2
print(f"LAPW band curvature = {cl:.6f}; 1-S_v = {1-Sown:.6f}")
cp = curvature(lambda k: pw(V0, k, 2)[0][0]); s5 = pw(V0, 0.0, 2)[1].sum()
assert abs(cp-(1-s5)) < 1e-5
print(f"5 plane waves: band curvature = {cp:.6f}; 1-S_v = {1-s5:.6f}")
per = lambda k: np.exp(-1j*k*x)*((m.trig(K0+k, 0)[0]+1j*m.trig(K0+k, 1)[0]) @ c0)
dev = np.max(abs((per(1e-3)-per(-1e-3))/2e-3+1j*m.eta[0])); assert dev < 2e-4
print(f"norm of eta = {np.sqrt(ip(m.eta[0], m.eta[0]))*bohr:.5f} A; "
      f"norm of chi = {np.sqrt(ip(m.chi, m.chi))*bohr:.5f} A")
for M, tol in ((4, 1e-4), (6, 1e-7)):
    d_, n, dn = m.states(M); et, det = m.eta
    br = 2*(2*ip(m.g, et)-m.Q(et, det, et, det))
    ss = np.sum(2*(ip(n, m.g)-m.Q(n, dn, et, det))**2/d_); slo = m.Sv(M, [m.eta])
    assert abs(br+ss-m.Sex) < tol and abs(slo-m.Sex) < tol
    print(f"M = {M}: response {br:.6f} + states {ss:.6f} = {br+ss:.6f}; eta as LO {slo:.6f}")
assert abs(m.SL(6, [m.eta])-m.Sex) < 1e-4
print(f"length form with eta as LO, M = 6: S_L = {m.SL(6, [m.eta]):.6f}")
los = []; prev = m.Sex-Sv
for dEl in (30, 100, 200):
    y = radial(m.E0+dEl/Ha, m.V, 1); los.append(m.lo(y[0], y[1])); d = m.Sex-m.Sv(M0, los)
    assert -1e-9 < d < prev; prev = d
    print(f"M = {M0}, add LO at E0+{dEl} eV ({len(los)} LO): deficit = {d:.3e}")
print("success")
```

Output:

```
a = 3.000 A, R = 1.000 A, V0 = 50.0 eV
M = 4: Gmax = 8.3776 1/A, R*Gmax = 8.378
E0 = -31.10975 eV = -1.143262 Ha; kappa = 2.85750 1/A
dD/dE = -15.50927 1/eV; m/m* = eps'' = 0.076155
S_ex: 2<g|chi> = 0.923845, 1-eps'' = 0.923845, 201 PW = 0.923845
exact first odd state: gap = 31.9648 eV, f = 0.905421
condition number of odd-channel S at M = 4: 1.128e+06
LAPW odd state 1: gap = 33.1763 eV, f = 0.817509
LAPW odd state 2: gap = 105.7227 eV, f = 0.017308
LAPW odd state 3: gap = 335.8120 eV, f = 0.000941
LAPW odd state 4: gap = 822.0011 eV, f = 0.000142
S_v = 0.835900; deficit = 0.087945; 2Q(chi-phi) = 0.087945
<p^2>/2 = 7.6203 eV; lost by closure at M = 4: 0.2743 eV
closure loss at M = 80: 0.1880 eV; floor: 0.1877 eV
M =  2, R*Gmax =    4.2: deficit = 0.112984
M =  3, R*Gmax =    6.3: deficit = 0.094593
M =  4, R*Gmax =    8.4: deficit = 0.087945
M =  6, R*Gmax =   12.6: deficit = 0.082993
M = 10, R*Gmax =   20.9: deficit = 0.080430
M = 20, R*Gmax =   41.9: deficit = 0.079369
M = 40, R*Gmax =   83.8: deficit = 0.079111
M = 80, R*Gmax =  167.6: deficit = 0.079048
floor = 0.079027 (8.55 % of S_ex); excess ratio 40/80 = 4.034
length form at M = 4: S_L = 1.044093
length form at M = 6: S_L = 1.135254
length form at M = 10: S_L = 1.414422
flat well 50 eV: S_ex = 0.828644, floor = -4.4e-16, deficit M=6 = 2.8e-13
V0 = 20 eV: E0 = -9.7005 eV, S_ex = 0.487670, floor = 0.011980
V0 = 100 eV: E0 = -71.9349 eV, S_ex = 0.995226, floor = 0.264146
LAPW level minus E0 = 9.6e-10 eV; S_v with LAPW psi = 0.835899
LAPW band curvature = 0.076155; 1-S_v = 0.164101
5 plane waves: band curvature = 0.112304; 1-S_v = 0.112304
norm of eta = 0.12271 A; norm of chi = 0.32979 A
M = 4: response 0.479807 + states 0.444038 = 0.923845; eta as LO 0.923845
M = 6: response 0.479807 + states 0.444038 = 0.923845; eta as LO 0.923845
length form with eta as LO, M = 6: S_L = 0.923845
M = 4, add LO at E0+30 eV (1 LO): deficit = 5.350e-04
M = 4, add LO at E0+100 eV (2 LO): deficit = 3.455e-07
M = 4, add LO at E0+200 eV (3 LO): deficit = 7.574e-09
success
```
